# Why a Delayed Gate Separates Slow Luminescence from Scattered Stimulation Light: a program that tests the result

```python
"""
Result under test: pulsed stimulation (width w, period T) with a detector gate
open from a delay d after each pulse until the next pulse, g = T - w - d.
An emitter of lifetime tau puts into the gates the fraction
  R = (tau/w)(1-exp(-w/tau)) exp(-d/tau) (1-exp(-g/tau)) / (1-exp(-T/tau))
of its photons, which tends to g/T for tau >> T. Scattered light follows only
the short tails of source and detector, and so is lost from the gate.
All times are in microseconds unless a name says otherwise.
Parameters are round model values, rough for a carbon-doped alumina reader.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.signal import lfilter

WIDTH, PERIOD, DELAY = 10.0, 250.0, 15.0
GATE = PERIOD - WIDTH - DELAY
TAU = 35000.0               # emitter lifetime
TAU_SOURCE = 0.5            # switch-off tail of the light source
TAU_AFTER = 2.0             # delay constant of detector afterpulses
P_AFTER = 0.01              # afterpulses per detected scatter photon
WAVELENGTH_NM, POWER_MW, AREA_CM2 = 525.0, 20.0, 1.0
SCATTER_PROB = 1e-12        # stimulation photon scattered, filtered, counted
SIGNAL_RATE, DARK_RATE = 200.0, 20.0    # counts per second without a gate
MEASURE_S = 1.0
SIGMA_CM2 = 1e-19           # trap emptying cross-section
LEAK = 1e-6                 # off-state brightness / pulse brightness
QUENCH_EV, QUENCH_HZ = 1.0, 1e13


def own_gate(tau, delay=DELAY):
    """Fraction counted in the gate right after the exciting pulse."""
    gate = PERIOD - WIDTH - delay
    return (tau / WIDTH * np.expm1(-WIDTH / tau) * np.exp(-delay / tau)
            * np.expm1(-gate / tau))


def retained(tau, delay=DELAY):
    """Fraction counted in all gates, periodic steady state."""
    return own_gate(tau, delay) / -np.expm1(-PERIOD / tau)


def after_retained(delay=DELAY):
    """Gate fraction for source tail followed by afterpulse delay."""
    return ((TAU_AFTER * retained(TAU_AFTER, delay)
             - TAU_SOURCE * retained(TAU_SOURCE, delay))
            / (TAU_AFTER - TAU_SOURCE))


def scatter_retained(delay=DELAY):
    return retained(TAU_SOURCE, delay) + P_AFTER * after_retained(delay)


def train_factor(tau, pulses):
    """Reduction of gated signal for a train that starts with no emitters excited."""
    q = np.exp(-PERIOD / tau)
    return 1 - q * (1 - q**pulses) / (pulses * (1 - q))


# Test: time-stepped rate equation, from an unexcited emitter to steady state
pulses = int(round(MEASURE_S * 1e6 / PERIOD))
steps = int(PERIOD)                       # one-microsecond steps
drive = np.zeros(steps)
drive[:int(WIDTH)] = 1.0
for tau in (1000.0, 10000.0, TAU):
    half = 0.5 / tau
    excited = lfilter([1 / (1 + half)], [1, -(1 - half) / (1 + half)],
                      np.tile(drive, pulses))
    before = np.concatenate(([0.0], excited[:-1]))
    photons = ((before + excited) * half).reshape(pulses, steps)
    gated = photons[:, int(WIDTH + DELAY):].sum(axis=1) / WIDTH
    assert abs(photons[-1].sum() / WIDTH - 1) < 1e-6
    assert abs(gated[-1] / retained(tau) - 1) < 2e-6
    assert abs(gated.mean() / (retained(tau) * train_factor(tau, pulses)) - 1) < 2e-6

# Test: random photon times folded into the pulse period (five standard errors)
rng = np.random.default_rng(7)
samples = 400000


def close_fraction(hits, expected):
    error = np.sqrt(expected * (1 - expected) / hits.size)
    return abs(hits.mean() - expected) < 5 * error


for tau in (10.0, 100.0, 1000.0, TAU):
    times = rng.uniform(0, WIDTH, samples) + rng.exponential(tau, samples)
    in_gate = times % PERIOD >= WIDTH + DELAY
    assert close_fraction(in_gate, retained(tau))
    assert close_fraction(in_gate & (times < PERIOD), own_gate(tau))
    # Control: continuous light leaves only the open fraction of the time
    times = rng.uniform(0, PERIOD, samples) + rng.exponential(tau, samples)
    assert close_fraction(times % PERIOD >= WIDTH + DELAY, GATE / PERIOD)

# Test: first correction to the long-lifetime limit, in high precision
mp.mp.dps = 50
long_tau = mp.mpf(10)**10
w, d, g, T = map(mp.mpf, (WIDTH, DELAY, GATE, PERIOD))
precise = (long_tau / w * (1 - mp.exp(-w / long_tau)) * mp.exp(-d / long_tau)
           * (1 - mp.exp(-g / long_tau)) / (1 - mp.exp(-T / long_tau)))
assert abs(long_tau * (1 - precise * T / g) - d / 2) < 1e-4


# Test: source and afterpulse tails from their differential equations
def tails_from_equations(delay):
    state = np.zeros(4)          # light, afterpulse rate, and their integrals
    segments = ((WIDTH, 1 / WIDTH), (delay, 0.0), (PERIOD - WIDTH - delay, 0.0))
    for length, level in segments:
        state[2:] = 0.0          # only the integrals over the gate survive

        def rates(t, y, level=level):
            return [(level - y[0]) / TAU_SOURCE, (y[0] - y[1]) / TAU_AFTER,
                    y[0], y[1]]
        solution = solve_ivp(rates, (0, length), state, method="DOP853",
                             rtol=1e-10, atol=1e-22)
        assert solution.success
        state = solution.y[:, -1].copy()
    return state[2], state[3]


for delay in (5.0, DELAY):
    light, after = tails_from_equations(delay)
    assert abs(light / retained(TAU_SOURCE, delay) - 1) < 1e-5
    assert abs(after / after_retained(delay) - 1) < 1e-5
later = tails_from_equations(DELAY + 5.0)[1]
assert abs(later / after / np.exp(-5.0 / TAU_AFTER) - 1) < 1e-5

# Worked example: count rates and precision
photon_rate = POWER_MW * 1e-3 * WAVELENGTH_NM * 1e-9 / (const.h * const.c)
scatter_rate = photon_rate * SCATTER_PROB
open_scatter = scatter_rate * (1 + P_AFTER)
gate_signal = SIGNAL_RATE * retained(TAU)
gate_scatter = scatter_rate * scatter_retained()
gate_dark = DARK_RATE * GATE / PERIOD


def signal_to_noise(signal, background):
    return signal * MEASURE_S / np.sqrt((signal + background) * MEASURE_S)


snr_open = signal_to_noise(SIGNAL_RATE, open_scatter + DARK_RATE)
snr_gate = signal_to_noise(gate_signal, gate_scatter + gate_dark)

# Test: spread of simulated gated counts, photon by photon
trials = 20000
counts = rng.poisson(gate_scatter * MEASURE_S, trials)
for mean, window, tau in ((SIGNAL_RATE, WIDTH, TAU), (DARK_RATE, PERIOD, None)):
    numbers = rng.poisson(mean * MEASURE_S, trials)
    labels = np.repeat(np.arange(trials), numbers)
    times = rng.uniform(0, window, labels.size)
    if tau is not None:
        times += rng.exponential(tau, labels.size)
    hits = times % PERIOD >= WIDTH + DELAY
    counts = counts + np.bincount(labels[hits], minlength=trials)
net_mean = counts.mean() - (gate_scatter + gate_dark) * MEASURE_S
assert abs(net_mean / counts.std() / snr_gate - 1) < 0.03


# Neglected effects: thermal quenching shortens the emitter lifetime
def quenched_lifetime(kelvin):
    rate = QUENCH_HZ * np.exp(-QUENCH_EV * const.e / (const.k * kelvin))
    return 1 / (1 / TAU + rate * 1e-6)


hot_tau = quenched_lifetime(400.0)
radiative = rng.exponential(TAU, samples)
thermal_rate = QUENCH_HZ * 1e-6 * np.exp(-QUENCH_EV * const.e / (const.k * 400.0))
thermal = rng.exponential(1 / thermal_rate, samples)
assert close_fraction(radiative < thermal, hot_tau / TAU)
assert abs(np.minimum(radiative, thermal).mean() / hot_tau - 1) < 0.01

empty_rate = photon_rate / AREA_CM2 * SIGMA_CM2
leak_rate = scatter_rate * LEAK * GATE / WIDTH

print(f"pulse width {WIDTH:.0f} us, period {PERIOD:.0f} us")
print(f"delay {DELAY:.0f} us, gate {GATE:.0f} us")
print(f"emitter lifetime {TAU/1000:.0f} ms")
print(f"source tail {TAU_SOURCE} us, afterpulse constant {TAU_AFTER} us")
print(f"afterpulse probability {P_AFTER}")
print(f"stimulation {WAVELENGTH_NM:.0f} nm, mean power {POWER_MW:.0f} mW")
print(f"power during pulse {POWER_MW*PERIOD/WIDTH:.0f} mW")
print(f"stimulation photons {photon_rate:.3e} per s")
print(f"scatter detection probability {SCATTER_PROB:.0e}")
print(f"open fraction g/T {GATE/PERIOD:.4f}")
print(f"signal retained R {retained(TAU):.5f}")
print(f"relative correction d/(2 tau) {DELAY/(2*TAU):.2e}")
print(f"signal in own gate only {own_gate(TAU):.5f}")
print(f"source tail retained {retained(TAU_SOURCE):.2e}")
print(f"afterpulse share retained {P_AFTER*after_retained():.2e}")
print(f"scatter retained, total {scatter_retained():.2e}")
print("lifetime (us), own-gate fraction, retained fraction:")
for tau in (1.0, 10.0, 100.0, 1000.0, 10000.0, TAU):
    print(f"  {tau:7.0f}  {own_gate(tau):.3e}  {retained(tau):.3e}")
print("delay (us), signal retained, scatter retained:")
for delay in (0.0, 5.0, 10.0, 15.0, 20.0):
    print(f"  {delay:4.0f}  {retained(TAU, delay):.4f}  {scatter_retained(delay):.2e}")
print(f"continuous: signal {SIGNAL_RATE:.0f} counts/s")
print(f"continuous: scatter {open_scatter:.3e} counts/s")
print(f"continuous: dark {DARK_RATE:.0f} counts/s")
print(f"gated: signal {gate_signal:.1f} counts/s")
print(f"gated: scatter {gate_scatter:.3f} counts/s")
print(f"gated: dark {gate_dark:.1f} counts/s")
print(f"signal/scatter, continuous {SIGNAL_RATE/open_scatter:.2e}")
print(f"signal/scatter, gated {gate_signal/gate_scatter:.2e}")
print(f"counting time {MEASURE_S:.0f} s, pulses {pulses}")
print(f"signal-to-noise, continuous {snr_open:.2f}")
print(f"signal-to-noise, gated {snr_gate:.2f}")
print(f"counting-time ratio at equal precision, if no traps were emptied: {(snr_gate/snr_open)**2:.0f}")
print(f"start-up loss in the train {100*(1-train_factor(TAU, pulses)):.2f} %")
print(f"trap cross-section {SIGMA_CM2:.0e} cm2, area {AREA_CM2:.0f} cm2")
print(f"traps emptied per pulse {empty_rate*PERIOD*1e-6:.2e}")
print(f"traps emptied in the run {100*-np.expm1(-empty_rate*MEASURE_S):.2f} %")
print(f"leak {LEAK:.0e} of pulse brightness: {leak_rate:.2f} counts/s")
print(f"quenching barrier {QUENCH_EV} eV, frequency {QUENCH_HZ:.0e} per s")
for kelvin in (300.0, 330.0, 400.0):
    tau = quenched_lifetime(kelvin)
    print(f"  {kelvin:.0f} K: lifetime {tau/1000:.3f} ms, "
          f"yield {tau/TAU:.5f}, R {retained(tau):.5f}")
print("done: every assertion held")
```

Running it gives:

```
pulse width 10 us, period 250 us
delay 15 us, gate 225 us
emitter lifetime 35 ms
source tail 0.5 us, afterpulse constant 2.0 us
afterpulse probability 0.01
stimulation 525 nm, mean power 20 mW
power during pulse 500 mW
stimulation photons 5.286e+16 per s
scatter detection probability 1e-12
open fraction g/T 0.9000
signal retained R 0.89981
relative correction d/(2 tau) 2.14e-04
signal in own gate only 0.00640
source tail retained 4.68e-15
afterpulse share retained 1.46e-06
scatter retained, total 1.46e-06
lifetime (us), own-gate fraction, retained fraction:
        1  3.059e-08  3.059e-08
       10  1.410e-01  1.410e-01
      100  7.327e-01  7.983e-01
     1000  1.975e-01  8.928e-01
    10000  2.220e-02  8.993e-01
    35000  6.404e-03  8.998e-01
delay (us), signal retained, scatter retained:
     0  0.9600  5.25e-02
     5  0.9399  2.20e-04
    10  0.9199  1.78e-05
    15  0.8998  1.46e-06
    20  0.8797  1.20e-07
continuous: signal 200 counts/s
continuous: scatter 5.339e+04 counts/s
continuous: dark 20 counts/s
gated: signal 180.0 counts/s
gated: scatter 0.077 counts/s
gated: dark 18.0 counts/s
signal/scatter, continuous 3.75e-03
signal/scatter, gated 2.32e+03
counting time 1 s, pulses 4000
signal-to-noise, continuous 0.86
signal-to-noise, gated 12.79
counting-time ratio at equal precision, if no traps were emptied: 219
start-up loss in the train 3.49 %
trap cross-section 1e-19 cm2, area 1 cm2
traps emptied per pulse 1.32e-06
traps emptied in the run 0.53 %
leak 1e-06 of pulse brightness: 1.19 counts/s
quenching barrier 1.0 eV, frequency 1e+13 per s
  300 K: lifetime 35.000 ms, yield 0.99999, R 0.89981
  330 K: lifetime 34.993 ms, yield 0.99981, R 0.89981
  400 K: lifetime 32.168 ms, yield 0.91909, R 0.89979
done: every assertion held
```
